# Landau heat capacity at a tricritical ferroelectric transition

## 1. The simplest case: a quartic free energy

Take a ferroelectric with one polar axis, polarization $P$ and no applied field. Near its transition, let the free energy per volume be

$$g=g_0(T)+\frac a2(T-T_0)P^2+\frac b4P^4,\qquad a,b>0.$$

The crystal is held at constant stress, $a$ and $b$ are constants, and $g_0$ is the smooth free energy of the paraelectric phase. Write $\tau=T_0-T$, which is positive below the transition. Equilibrium requires

$$\frac{\partial g}{\partial P}=P\left(-a\tau+bP^2\right)=0 .$$

Below $T_0$ the stable solution is $P^2=a\tau/b$. Substituting it back gives

$$g-g_0=-\frac{a\tau}{2}\frac{a\tau}{b}+\frac b4\frac{a^2\tau^2}{b^2}=-\frac{a^2\tau^2}{4b}.$$

The heat capacity per volume is $-T\,d^2g/dT^2$. Since $d^2/dT^2=d^2/d\tau^2$, the part due to ferroelectric order is

$$C=\frac{a^2T}{2b}.$$

Above $T_0$ we have $P=0$ and this part vanishes. The heat capacity therefore jumps by $a^2T_0/(2b)$, as at an ordinary second-order transition.

The jump grows without bound as $b\to0$. At $b=0$ the quartic model has no stable polarization below $T_0$, so a higher term must limit $P$. That term decides what replaces the jump.

## 2. The model with a sixth-order term

The free energy is now

$$g=g_0(T)+\frac a2(T-T_0)P^2+\frac b4P^4+\frac c6P^6-EP,\qquad a,c>0. \tag{1}$$

Here $E$ is the electric field. Until Section 6, $E=0$ and all coefficients are constant. The state is uniform; domains of opposite $P$ have the same bulk energy, and the energy of their walls is neglected. From here on, $C$ means the excess heat capacity per volume, beyond the smooth part $-Tg_0''$, at fixed stress and field.

The case $b=0$ is the tricritical point. It separates continuous transitions ($b>0$) from discontinuous ones ($b<0$), as Section 4 shows.

## 3. Vanishing quartic coefficient

**Polarization.** With $b=0$ and $E=0$,

$$\frac{\partial g}{\partial P}=P\left(-a\tau+cP^4\right)=0 .$$

For $\tau<0$ both terms of $g-g_0$ are non-negative, so $P=0$ is stable. For $\tau>0$ there is also

$$P^2=\left(\frac{a\tau}{c}\right)^{1/2},\qquad P=\pm\left(\frac{a\tau}{c}\right)^{1/4}. \tag{2}$$

Its energy follows from $cP^4=a\tau$:

$$g-g_0=-\frac{a\tau}{2}P^2+\frac{a\tau}{6}P^2=-\frac{a\tau}{3}P^2<0 .$$

The polarized state is therefore the stable one below $T_0$.

**Entropy.** Along the equilibrium curve,

$$\frac{dg}{dT}=\frac{\partial g}{\partial T}+\frac{\partial g}{\partial P}\frac{dP}{dT}.$$

The last term is zero because $\partial g/\partial P=0$ at equilibrium. The excess entropy is thus

$$S=-\frac{\partial (g-g_0)}{\partial T}=-\frac a2P^2. \tag{3}$$

The minus sign says that the ordered state has less entropy.

**Heat capacity.** From $C=T\,dS/dT$ and $d/dT=-d/d\tau$,

$$C=-\frac{aT}{2}\frac{d(P^2)}{dT}=\frac{aT}{2}\frac{d(P^2)}{d\tau}. \tag{4}$$

Equation (2) gives

$$\frac{d(P^2)}{d\tau}=\frac12\left(\frac ac\right)^{1/2}\tau^{-1/2},$$

and therefore

$$\boxed{\,C=\frac{a^{3/2}}{4c^{1/2}}\,\frac{T}{(T_0-T)^{1/2}}\,},\qquad T<T_0. \tag{5}$$

Within this model $C/T$ is a pure inverse square root. $C$ itself approaches one as $T\to T_0$, where the factor $T$ tends to the constant $T_0$. Above $T_0$, $C=0$, so the divergence is on the low-temperature side.

The physical origin is visible in (4). Heating the crystal destroys order, and that takes heat. In the quartic model $P^2$ falls linearly to zero, so each kelvin removes the same amount of order. At $b=0$, $P^2$ falls as a square root with a vertical tangent at $T_0$, so the loss per kelvin grows without limit. If $P$ were held fixed, (3) would be constant and the excess heat capacity would vanish.

**The heat is finite.** Put $A=a^{3/2}/(4c^{1/2})$. The excess heat absorbed over the last interval $\Delta$ below $T_0$ is

$$\int_0^\Delta A\frac{T_0-\tau}{\tau^{1/2}}\,d\tau
=2A\left(T_0\Delta^{1/2}-\frac{\Delta^{3/2}}3\right). \tag{6}$$

It vanishes as $\Delta\to0$. The entropy (3) also goes continuously to zero, so there is no latent heat even though $C$ diverges.

## 4. Either side of the tricritical point

**Positive $b$.** Let $u=P^2$. A polarized equilibrium satisfies $cu^2+bu-a\tau=0$. For $\tau>0$ the product of the roots, $-a\tau/c$, is negative, so there is one positive root:

$$u=\frac{-b+\sqrt{b^2+4ac\tau}}{2c}. \tag{7}$$

Replacing $a\tau$ by $bu+cu^2$ in the energy gives

$$g-g_0=-\frac{bu^2+cu^3}{2}+\frac{bu^2}{4}+\frac{cu^3}{6}
=-\frac{bu^2}{4}-\frac{cu^3}{3}, \tag{8}$$

which is negative, so this root is stable. Its derivative is

$$\frac{du}{d\tau}=\frac1{2c}\,\frac{4ac}{2\sqrt{b^2+4ac\tau}}=\frac{a}{\sqrt{b^2+4ac\tau}},$$

and (4) becomes

$$C=\frac{a^2T}{2\sqrt{b^2+4ac\tau}}. \tag{9}$$

Define the crossover interval $\tau^*=b^2/(4ac)$. Then $b^2+4ac\tau=4ac\tau(1+\tau^*/\tau)$, and

$$C=\frac{AT}{\tau^{1/2}}\left(1+\frac{\tau^*}{\tau}\right)^{-1/2}. \tag{10}$$

For $\tau\gg\tau^*$ this is the tricritical law. For $\tau\ll\tau^*$ it levels off at the step $a^2T_0/(2b)$ of Section 1. The order of limits matters: $b\to0$ at fixed $\tau$ gives (5), while $\tau\to0$ at fixed $b>0$ gives a finite step.

**Negative $b$.** The polarized minimum is now $u=[\,|b|+\sqrt{b^2+4ac\tau}\,]/(2c)$. Equation (8) still holds and reads

$$g-g_0=u^2\left(\frac{|b|}{4}-\frac{cu}{3}\right).$$

The two phases have equal energy at the nonzero value $u_c=3|b|/(4c)$. The equilibrium condition then fixes the transition temperature $T_c$:

$$a(T_0-T_c)=-|b|u_c+cu_c^2=-\frac{3b^2}{4c}+\frac{9b^2}{16c}=-\frac{3b^2}{16c},$$

so $T_c=T_0+3b^2/(16ac)$. At this point $b^2+4ac\tau=b^2-\tfrac34b^2=b^2/4$. Since $du/d\tau$ has the same form as before, the heat capacity just below $T_c$ is finite:

$$C=\frac{a^2T_c}{2(|b|/2)}=\frac{a^2T_c}{|b|}.$$

The polarization jumps, and by (3) the latent heat is $aT_cu_c/2$. At zero field, then, the heat capacity of this model diverges at the equilibrium transition for $b=0$ and for neither sign of $b$. A field changes this for $b<0$ (Section 6).

## 5. Worked numbers

Take the round parameters

- $T_0=235$ K,
- $a=5\times10^5\ \mathrm{J\,m\,C^{-2}\,K^{-1}}$,
- $c=10^{10}\ \mathrm{J\,m^9\,C^{-6}}$.

At $\tau=1$ K, equation (2) gives

$$P^2=\sqrt{\frac{5\times10^5}{10^{10}}}=7.07\times10^{-3}\ \mathrm{C^2\,m^{-4}},$$

so $P=0.0841\ \mathrm{C/m^2}=8.41\ \mathrm{\mu C/cm^2}$. The amplitude is

$$A=\frac{(5\times10^5)^{3/2}}{4\times10^5}=884\ \mathrm{J\,m^{-3}\,K^{-3/2}},$$

and $C=884\times234/1=2.07\times10^5\ \mathrm{J\,m^{-3}K^{-1}}=0.207\ \mathrm{J\,cm^{-3}K^{-1}}$.

For comparison, keep $T_0$, $a$ and $c$ fixed and set $b=10^8\ \mathrm{J\,m^5\,C^{-4}}$. The heat capacities in $\mathrm{J\,cm^{-3}K^{-1}}$ are:

| $T_0-T$ (K) | $b=0$ | $b=10^8$ |
|---:|---:|---:|
| 10 | 0.063 | 0.061 |
| 1 | 0.207 | 0.169 |
| 0.1 | 0.657 | 0.268 |
| 0.01 | 2.08 | 0.291 |

In the second column each tenfold approach to $T_0$ multiplies $C$ by nearly $\sqrt{10}$; the small remainder is the factor $T$. In the third column $C$ saturates at the step

$$\frac{a^2T_0}{2b}=\frac{(5\times10^5)^2\times235}{2\times10^8}=2.94\times10^5\ \mathrm{J\,m^{-3}K^{-1}},$$

or $0.294\ \mathrm{J\,cm^{-3}K^{-1}}$. The crossover is at $\tau^*=10^{16}/(2\times10^{16})=0.5$ K. At 10 K the columns nearly agree, so heat-capacity data taken there could hardly tell the two cases apart. The polarizations from (2) and (7) still differ by about 10%.

A test that does not use (5) minimizes (1) numerically and takes the second temperature difference of the minimum. Between $\tau=10^{-6}$ and $10^{-5}$ K it gives the exponent $-0.500$.

Over the last kelvin, (6) gives an excess heat of $0.415\ \mathrm{J/cm^3}$. The mean heat capacity over that kelvin is thus about twice its value at the lower end. A calorimeter with a finite temperature step records such a finite mean.

## 6. What changes the law, and what does not

**Corrections that leave the divergence.** Add a small term $\delta g(P,T)$ to the free energy. Because $g$ is stationary in $P$, the first-order change of its minimum is $\delta g$ evaluated at the old $P$.

Suppose first that $b$ vanishes at $T_0$ but varies with temperature, $b=b_1(T-T_0)=-b_1\tau$. With $P^4=a\tau/c$,

$$\delta g=-\frac{b_1\tau}{4}\frac{a\tau}{c},\qquad
\delta C=-T\frac{d^2\delta g}{d\tau^2}=\frac{Tab_1}{2c}.$$

Similarly, an eighth-order term $(d/8)P^8$ gives

$$\delta g=\frac{d\,a^2\tau^2}{8c^2},\qquad \delta C=-\frac{Tda^2}{4c^2}.$$

Both corrections stay finite as $\tau\to0$, so the divergence and its amplitude survive. For an assumed $b_1=2.5\times10^6\ \mathrm{J\,m^5\,C^{-4}K^{-1}}$, full minimization changes $C$ at $\tau=1$ K by $+7\%$ of the value from (5). For an assumed $\sqrt{c/d}=50\ \mathrm{\mu C/cm^2}$ the change is $-3\%$.

**Electric field.** At $b=0$ and $E>0$, equilibrium reads $a(T-T_0)P+cP^5=E$. Differentiate at fixed $E$:

$$aP+\left[a(T-T_0)+5cP^4\right]\frac{dP}{dT}=0.$$

At $T=T_0$ this gives $dP/dT=-a/(5cP^3)$, while $P=(E/c)^{1/5}$. Hence

$$C=-aT_0P\frac{dP}{dT}=\frac{a^2T_0}{5cP^2}=\frac{a^2T_0}{5c^{3/5}E^{2/5}}.$$

The field makes $C(T_0)$ finite. A measure of the rounded interval is $cP^4/a$, the distance below $T_0$ at which the zero-field polarization equals the field-induced $P$ at $T_0$. A stray field of 1 V/cm gives $C(T_0)=1.86\ \mathrm{J\,cm^{-3}K^{-1}}$ and an interval of 8 mK. At 1 kV/cm these become $0.118\ \mathrm{J\,cm^{-3}K^{-1}}$ and 2 K. The rounding reaches well past this interval: $C$ lies 34% below (5) at one interval below $T_0$ and 14% below it at three. The maximum of $C$ lies about 0.76 of an interval above $T_0$ and is about 11% higher than $C(T_0)$. For $b<0$ a field shrinks the jump of $P$ and ends it where $\partial^2g/\partial P^2=\partial^3g/\partial P^3=0$, that is, at $P^2=3|b|/(10c)$, $T-T_0=9b^2/(20ac)$ and $E=6b^2P/(25c)$. At that end point $C$ diverges again; at larger fields there is no transition.

**Clamping.** Let one strain $x$ couple to $P^2$ through the energy

$$\frac{b_{\rm cl}}4P^4+\frac M2x^2-MQxP^2,$$

with stiffness $M$ and electrostriction coefficient $Q$. If the strain is held at $x=0$, the quartic coefficient is $b_{\rm cl}$. If the crystal is free, minimizing over $x$ gives $x=QP^2$, and the strain terms add up to $-\tfrac12MQ^2P^4$. The free coefficient is therefore $b=b_{\rm cl}-2MQ^2$, that is,

$$b_{\rm cl}=b+2MQ^2 .$$

A crystal that is tricritical when free thus has an ordinary step when clamped. With rough values $M=30$ GPa and $Q=0.1\ \mathrm{m^4/C^2}$, $b_{\rm cl}=6\times10^8\ \mathrm{J\,m^5\,C^{-4}}$. The step is only $0.049\ \mathrm{J\,cm^{-3}K^{-1}}$, and the crossover interval is 18 K. The mechanical condition is part of the statement (5).

**Fluctuations.** Landau theory ignores spatial fluctuations of $P$. Their size can be estimated in the Gaussian approximation, which treats them as independent modes of wavevector $\mathbf q$. The uniform stiffness below $T_0$ is

$$r=\frac{\partial^2g}{\partial P^2}=-a\tau+5cP^4=4a\tau .$$

Let a gradient energy add $Gq^2$, and assume that the strain relaxes as freely in every mode as it does for uniform $P$. The modes contribute $\tfrac12k_BT\int\frac{d^3q}{(2\pi)^3}\ln(r+Gq^2)$ to the free energy. The most singular part of $-T\,d^2/dT^2$ comes from differentiating the logarithm twice. With $dr/dT=-4a$,

$$C_{\rm fl}=\frac{k_BT^2}{2}(4a)^2\int\frac{d^3q}{(2\pi)^3}\frac1{(r+Gq^2)^2}.$$

The integral equals $1/(8\pi G^{3/2}r^{1/2})$, because $\int_0^\infty q^2dq/(r+Gq^2)^2=\pi/(4G^{3/2}r^{1/2})$ and the angular factor is $1/(2\pi^2)$. With $r^{1/2}=2(a\tau)^{1/2}$,

$$C_{\rm fl}=\frac{k_BT^2a^{3/2}}{2\pi G^{3/2}\tau^{1/2}},\qquad
\frac{C_{\rm fl}}{C}=\frac{2k_BTc^{1/2}}{\pi G^{3/2}} .$$

With short-range forces alone, this singular part follows the same power law below $T_0$ and alters its amplitude. For a rough $G=10^{-10}\ \mathrm{J\,m^3/C^2}$ the ratio is 21%. Above $T_0$, where the Landau part is zero and $r=a(T-T_0)$, the same integral gives a divergence with one eighth of the fluctuation amplitude below $T_0$.

In a uniaxial ferroelectric the dipolar field stiffens modes whose $\mathbf q$ has a component along the polar axis. It replaces $r$ by $r+K\mu^2$, where $\mu$ is the cosine of the angle between $\mathbf q$ and the axis, and $K=1/(\varepsilon_0\varepsilon_b)$ with background permittivity $\varepsilon_b$. The factor $r^{-1/2}$ is then averaged over angle:

$$\int_0^1\frac{d\mu}{\sqrt{r+K\mu^2}}=\frac{1}{\sqrt K}\,\mathrm{arsinh}\sqrt{\frac Kr}.$$

This grows only logarithmically as $r\to0$. With a rough $\varepsilon_b=10$, this singular part at $\tau=1$ K falls to 1.4% of the Landau term. This figure shows how strongly dipolar forces can suppress the singular part; it is not an estimate for a real crystal, where a non-uniform mode cannot relax every strain component. If the strain $x$ of the clamping model stays fixed at $QP^2$ while $P$ fluctuates, the stiffness is $4a\tau+4MQ^2P^2$. With the rough $M$ and $Q$ above, that is about five times $4a\tau$ at $\tau=1$ K, and near $T_0$ it falls as $\tau^{1/2}$ instead of $\tau$. With short-range forces the singular part of the mode free energy, $-k_BTr^{3/2}/(12\pi G^{3/2})$, then gives a negative term in $C$ that grows as $\tau^{-5/4}$ and is already twice (5) in size at $\tau=0.1$ K, so in that case the Gaussian estimate fails near $T_0$. The estimate omits interactions between fluctuations. It also takes the integral over $\mathbf q$ to infinity. With a cutoff of 4 to $9\times10^9\ \mathrm{m^{-1}}$ the 1.4% becomes 0.9 to 1.0%, and a smooth contribution from short wavelengths raises the total to 3 to 7%. These short wavelengths do more than add a smooth term. Since $r$ contains $5cP^4$, they shift the quartic coefficient by $10\,c\,k_BT\int\frac{d^3q}{(2\pi)^3}(r+K\mu^2+Gq^2)^{-1}$, which is $2$ to $6\times10^8\ \mathrm{J\,m^5\,C^{-4}}$ for these cutoffs. The condition $b=0$ must be read as holding for the coefficient that includes this shift.

## 7. Beside a real crystal

The parameters lie in the rough regime of SbSI, a uniaxial ferroelectric that a pressure of order 0.1 GPa brings near its tricritical point. They are round values, not a fit. The lattice supplies a background: three classical atoms in a rough 0.09 nm³ give about $1.4\ \mathrm{J\,cm^{-3}K^{-1}}$, which the anomaly of (5) matches only at $\tau\approx0.02$ K. Equation (5) also assumes exact tuning to $b=0$ and a uniform crystal; the following estimates show what a departure from each would do. If $b$ changes by roughly $10^9\ \mathrm{J\,m^5\,C^{-4}}$ per GPa, a pressure error of 10 MPa leaves $|b|=10^7\ \mathrm{J\,m^5\,C^{-4}}$. With $T_0$ held at 235 K, an error towards positive $b$ limits $C$ to a step of $2.9\ \mathrm{J\,cm^{-3}K^{-1}}$, with crossover at 5 mK. Towards negative $b$, the transition moves 3.75 mK above $T_0$, $C$ just below it is $5.9\ \mathrm{J\,cm^{-3}K^{-1}}$, and a latent heat of $0.044\ \mathrm{J/cm^3}$ appears at zero field; a field above 0.42 V/cm removes it (Section 6). Holding $T_0$ fixed isolates the effect of $b$. The pressure also moves $T_0$ itself: adding the work $px$ to the strain model of Section 6 shifts it by $-2Qp/a$, which is $-4$ K for 10 MPa with the rough $Q$ used there, so a non-uniformity of 0.25 MPa already spreads $T_0$ by 0.1 K. An assumed Gaussian spread of local $T_0$ values, with standard deviation 0.1 K and $b=0$ throughout, has a larger effect: averaging (5) over it gives $0.56\ \mathrm{J\,cm^{-3}K^{-1}}$ at the mean $T_0$, where the uniform model diverges. For such a sample the inverse square root can be sought only at distances below $T_0$ well beyond the spread, yet small enough for the corrections from a varying $b$ and from the eighth-order term (Section 6) to remain minor. The numerical output below lists these values with their inputs.

## Values computed for the example and the checks

```
MODEL INPUTS (rough regime of SbSI under pressure)
T0 = 235.0 K
a = 5.00e+05 J m/(C^2 K)
c = 1.00e+10 J m^9/C^6
comparison b = 1.00e+08 J m^5/C^4
RESULTS: C is the excess heat capacity
A = 8.8388e+02 J/(m^3 K^1.5), where C = A T/sqrt(T0-T)
fitted exponent of C near T0 = -0.500000
T0-T (K) | P (uC/cm2) | C, b=0 | C, b>0 (J/(cm3 K))
   10.00 |   14.953 | 0.0629 | 0.0614
    1.00 |    8.409 | 0.2068 | 0.1689
    0.10 |    4.729 | 0.6566 | 0.2680
    0.01 |    2.659 | 2.0770 | 0.2908
step for comparison b = 0.2938 J/(cm3 K)
crossover for comparison b = 0.500 K
entropy gained in last 1 K = 0.00177 J/(cm3 K)
excess heat in last 1 K = 0.4148 J/cm3
NEGLECTED EFFECTS (rough or assumed inputs)
lattice: cell volume = 0.09 nm3, 3 atoms
lattice C = 1.381 J/(cm3 K)
anomaly equals lattice C at T0-T = 0.0226 K
db/dp = 1.0e+09 J m^5/(C^4 GPa)
pressure error = 10 MPa
resulting |b| = 1.0e+07 J m^5/C^4
b>0: C step = 2.938 J/(cm3 K)
b>0: crossover = 5.00 mK
b<0: Tc-T0 = 3.750 mK
b<0: C just below Tc = 5.875 J/(cm3 K)
b<0: latent heat = 0.0441 J/cm3
E=0.001 kV/cm: C(T0)=1.8622 J/(cm3 K)
  rounding width = 0.0080 K
E=1.000 kV/cm: C(T0)=0.1175 J/(cm3 K)
  rounding width = 2.0000 K
T0 spread (std. dev.) = 0.10 K
C at mean T0 with spread = 0.5649 J/(cm3 K)
db/dT = 2.50e+06 J m^5/(C^4 K)
its change of C at T0-1 K = 7.31 %
P^8 scale sqrt(c/d) = 50 uC/cm2
its change of C at T0-1 K = -2.69 %
clamping: M = 30 GPa
clamping: Q = 0.10 m^4/C^2
clamped b = 6.00e+08 J m^5/C^4
clamped C step = 0.0490 J/(cm3 K)
clamped crossover = 18.00 K
gradient coefficient = 1.0e-10 J m^3/C^2
background permittivity = 10 (relative)
short-range fluctuation/Landau C = 20.57 %
dipolar fluctuation/Landau C, T0-1 K = 1.37 %
```
